# Transmission Resonances of N Identical Cells from Chebyshev Polynomials

## The problem

A spinless particle of constant mass \(m\) moves in one dimension through \(N\ge 2\) identical cells of length \(a\). The potential \(V(z)\) is real and bounded, repeats from cell to cell for \(0<z<Na\), and is zero in the leads on both sides. The particle arrives from the left with energy \(E>0\) and lead wavenumber \(q=\sqrt{2mE}/\hbar\).

Let \(W\) be the matrix that carries \((\psi,\psi')\) across one cell, and \(x=\tfrac12\operatorname{tr}W\) its half-trace. A band is a maximal energy interval with \(|x|<1\).

1. Express the transmission \(T_1\) of one cell through the elements of \(W\).
2. Find the transmission \(T_N\) of the stack, using Chebyshev polynomials of \(x\).
3. Show that each band lying wholly above \(E=0\) contains \(N-1\) resonances with \(T_N=1\), at \(ka=j\pi/N\), \(j=1,\dots,N-1\), where \(k\) is the Bloch wavenumber. Are there other energies with \(T_N=1\)?
4. Describe \(T_N\) between the resonances, at the band edges and in the gaps.
5. Apply the results to an electron (free mass) and five rectangular barriers of height \(V_0=1\) eV and width \(b=0.5\) nm, with period \(a=1\) nm. These are round model parameters.

## Hints

**For 1.** At each cell boundary, replace \((\psi,\psi')\) by the amplitudes of a right-going and a left-going lead wave. This is a change of variables, allowed even where the potential is not zero.

**For 2.** A \(2\times2\) matrix satisfies its own characteristic equation, so each of its powers is a combination of the matrix and the identity.

**For 3.** Finding the zeros of a polynomial in \(x\) is half of the work. You must also show that \(x\) takes each value between \(-1\) and \(1\) once per band. Differentiate \(\operatorname{tr}W\) with respect to energy and look for a quadratic form of definite sign.

**For 4.** Write \(x=\cos\theta\) in a band, and \(x=\pm\cosh\kappa a\) in a gap.

## Solution

### 1. One cell

With \(\varepsilon=2mE/\hbar^2=q^2\), the Schrödinger equation reads \(\psi''=(2mV/\hbar^2-\varepsilon)\psi\). Let \(u\) and \(v\) be its real solutions with \(u(0)=1,\ u'(0)=0\) and \(v(0)=0,\ v'(0)=1\). Then

\[
W=\begin{pmatrix}u(a)&v(a)\\u'(a)&v'(a)\end{pmatrix},\qquad \det W=1 .
\]

The determinant is the Wronskian \(uv'-u'v\). It is constant because the equation has no first-derivative term, and it equals 1 at \(z=0\).

At a cell boundary define \(A,B\) by \(\psi=A+B\) and \(\psi'=iq(A-B)\). Thus

\[
\begin{pmatrix}\psi\\\psi'\end{pmatrix}=S\begin{pmatrix}A\\B\end{pmatrix},\quad
S=\begin{pmatrix}1&1\\iq&-iq\end{pmatrix},\quad
S^{-1}=\frac12\begin{pmatrix}1&1/(iq)\\1&-1/(iq)\end{pmatrix}.
\]

The amplitudes cross the cell by \(M=S^{-1}WS\). Multiplying out, with \(1/i=-i\), gives

\[
M=\begin{pmatrix}\alpha&\beta\\\beta^*&\alpha^*\end{pmatrix},\qquad
\begin{aligned}
\alpha&=\tfrac12\left[W_{11}+W_{22}+i(qW_{12}-W_{21}/q)\right],\\
\beta&=\tfrac12\left[W_{11}-W_{22}-i(qW_{12}+W_{21}/q)\right].
\end{aligned}
\]

Since \(\det M=\det W=1\), we have \(|\alpha|^2-|\beta|^2=1\).

For incidence from the left, the amplitudes are \((1,r)\) on the left and \((t,0)\) on the right. The second row gives \(0=\beta^*+\alpha^*r\), so \(r=-\beta^*/\alpha^*\). The first row gives \(t=\alpha+\beta r=(|\alpha|^2-|\beta|^2)/\alpha^*=1/\alpha^*\). The leads are equal, so \(T_1=|t|^2\):

\[
T_1=\frac1{1+|\beta|^2},\qquad
|\beta|^2=\tfrac14\left[(W_{11}-W_{22})^2+(qW_{12}+W_{21}/q)^2\right].
\]

### 2. N cells

The stack has the matrix \(M^N=S^{-1}W^NS\). Because \(\operatorname{tr}M=2x\) and \(\det M=1\), the characteristic equation gives \(M^2=2xM-\mathbb 1\).

Define \(U_{-1}=0\), \(U_0=1\) and \(U_n=2xU_{n-1}-U_{n-2}\), the Chebyshev polynomials of the second kind. The claim is

\[
M^n=U_{n-1}(x)\,M-U_{n-2}(x)\,\mathbb 1 .
\]

It holds for \(n=1\). If it holds for \(n\), multiplication by \(M\) gives

\[
M^{n+1}=U_{n-1}(2xM-\mathbb 1)-U_{n-2}M
=(2xU_{n-1}-U_{n-2})M-U_{n-1}\mathbb 1=U_nM-U_{n-1}\mathbb 1,
\]

which is the claim for \(n+1\).

The identity has no off-diagonal element, so the off-diagonal element of \(M^N\) is \(\beta_N=U_{N-1}\beta\). The matrix \(W^N\) is real with determinant 1, so the argument of part 1 applies to the whole stack:

\[
\boxed{T_N=\frac{1}{1+|\beta|^2\,U_{N-1}(x)^2}},\qquad |\beta|^2=\frac1{T_1}-1 .
\]

For \(x=\cos\theta\) the polynomials are \(U_{n}=\sin[(n+1)\theta]/\sin\theta\). This has the right values at \(n=-1,0\), and it obeys the recurrence because \(\sin[(n+1)\theta]+\sin[(n-1)\theta]=2\cos\theta\sin n\theta\).

### 3. Perfect transmission

**The zeros.** A Bloch wave satisfies \(\psi(z+a)=e^{ika}\psi(z)\), so \(e^{ika}\) is an eigenvalue of \(W\). The product of the two eigenvalues is 1 and their sum is \(2x\), hence \(x=\cos ka\). In a band we take \(0<ka<\pi\). There \(U_{N-1}=\sin Nka/\sin ka\) vanishes when \(ka=j\pi/N\), \(j=1,\dots,N-1\). The values \(j=0\) and \(j=N\) drop out, because the denominator vanishes too and the ratio tends to \(\pm N\).

**Each zero is met once per band.** Collect the solutions in

\[
Y(z)=\begin{pmatrix}u&v\\u'&v'\end{pmatrix},\qquad Y'=AY,\qquad
A=\begin{pmatrix}0&1\\2mV/\hbar^2-\varepsilon&0\end{pmatrix}.
\]

Differentiating with respect to \(\varepsilon\) gives \((\partial_\varepsilon Y)'=A\,\partial_\varepsilon Y+(\partial_\varepsilon A)Y\), with \(\partial_\varepsilon Y(0)=0\). Put \(\partial_\varepsilon Y=YC\). The terms with \(A\) cancel and leave \(C'=Y^{-1}(\partial_\varepsilon A)Y\). The only nonzero element of \(\partial_\varepsilon A\) is \(-1\), at lower left, so

\[
C'=\begin{pmatrix}v'&-v\\-u'&u\end{pmatrix}\begin{pmatrix}0&0\\-u&-v\end{pmatrix}
=\begin{pmatrix}uv&v^2\\-u^2&-uv\end{pmatrix}.
\]

Since \(\partial_\varepsilon W=W\,C(a)\), the trace is

\[
\frac{d\operatorname{tr}W}{d\varepsilon}=\int_0^a\left[-W_{12}u^2+(W_{11}-W_{22})uv+W_{21}v^2\right]dz .
\]

The bracket is a quadratic form in \((u,v)\) with constant coefficients. Its discriminant is

\[
(W_{11}-W_{22})^2+4W_{12}W_{21}=(W_{11}+W_{22})^2-4\det W=4(x^2-1),
\]

which is negative inside a band. The form then has one sign and vanishes only at \(u=v=0\), which \(\det Y=1\) forbids. Hence \(dx/dE\neq0\) throughout the band, and \(x\) is strictly monotone there.

A band has two finite ends. Below the minimum of \(V\), the solutions \(u\) and \(v\) curve away from zero, so \(u(a)>1\), \(v'(a)>1\) and \(x>1\). Far above the potential, \(x\) approaches the oscillating function \(\cos qa\), which a monotone \(x\) could not follow for ever. At both ends \(|x|=1\), and a strictly monotone function cannot return to its starting value. So \(x\) runs from one of \(\pm1\) to the other and takes each value \(\cos(j\pi/N)\) once. If the whole band has \(E>0\), this gives \(N-1\) resonances.

**Other perfect transmission.** \(T_N=1\) requires \(U_{N-1}=0\) or \(\beta=0\). The polynomial \(U_{N-1}\) has degree \(N-1\), so the zeros found are all it has. The second case is a cell that is transparent by itself. Then \(|\alpha|=1\) and \(x=\operatorname{Re}\alpha\), so \(|x|\le1\): such an energy lies in a band or at its edge, never in a gap. The number \(N-1\) therefore counts the Bloch resonances, and transparent-cell energies come in addition unless they coincide with one.

**Meaning.** At \(ka=j\pi/N\) we have \(U_{N-2}=\sin(j\pi-ka)/\sin ka=-(-1)^j\), so \(M^N=(-1)^j\mathbb 1\) and also \(W^N=(-1)^j\mathbb 1\). The stack passes on \(\psi\) and \(\psi'\) unchanged up to a common sign, however strongly one cell reflects. If the right lead had another wavenumber \(q'\), matching would give \(1+r=\pm t\) and \(q(1-r)=\pm q't\), hence \(T=(q'/q)|t|^2=4qq'/(q+q')^2<1\). Equal leads are thus needed for perfect transmission at these Bloch energies; this argument says nothing about other energies, where \(W^N\neq\pm\mathbb 1\).

### 4. Between resonances, at edges and in gaps

In a band \(\sin^2Nka\le1\), so

\[
T_N\ge\frac{1}{1+|\beta|^2/\sin^2ka},
\]

with equality at \(ka=(j+\tfrac12)\pi/N\), \(j=0,\dots,N-1\). These are points of contact with the lower envelope; they need not be the minima of \(T_N\), since the envelope itself varies with energy.

At a band edge \(U_{N-1}^2=N^2\), so \(T_N=1/(1+N^2|\beta|^2)\).

In a gap put \(\theta=i\kappa a\) for \(x>1\), or \(\theta=\pi+i\kappa a\) for \(x<-1\). Then \(\cosh\kappa a=|x|\) and

\[
U_{N-1}^2=\frac{\sinh^2N\kappa a}{\sinh^2\kappa a},\qquad
T_N\approx\frac{4\sinh^2\kappa a}{|\beta|^2}\,e^{-2N\kappa a}\quad\text{for large }N .
\]

### 5. Five rectangular barriers

Let the barrier occupy \(0<z<b\) of each cell, followed by a well of width \(w=a-b\). In the barrier the wavenumber is \(p\), with \(p^2=2m(E-V_0)/\hbar^2\). A region of wavenumber \(g\) and length \(d\) has the matrix

\[
\begin{pmatrix}\cos gd&\sin gd/g\\-g\sin gd&\cos gd\end{pmatrix}.
\]

Half the trace of the product (well times barrier) is

\[
x=\cos qw\cos pb-\frac{q^2+p^2}{2qp}\sin qw\sin pb .
\]

In lead waves the well only adds phases, so \(|\beta|\) is that of the barrier alone. There \(W_{11}=W_{22}\) and \(qW_{12}+W_{21}/q=(q/p-p/q)\sin pb\), giving

\[
|\beta|^2=\left(\frac{q^2-p^2}{2qp}\right)^2\sin^2pb .
\]

For \(E<V_0\), \(p=i|p|\) and \(\sin pb=i\sinh|p|b\).

**First resonance.** Diagonalizing the periodic problem at \(ka=\pi/5\) gives \(E=0.3841\) eV in the lowest band. With \(\hbar^2/2m=0.0381\) eV nm², \(q=3.175\) nm⁻¹ and \(|p|=4.020\) nm⁻¹. Then \(\sinh|p|b=3.67\), \(\cosh|p|b=3.80\), and

\[
x=(-0.0168)(3.80)+\frac{|p|^2-q^2}{2q|p|}(1.00)(3.67)=-0.064+0.873=0.809=\cos\frac{\pi}{5},
\]

\[
|\beta|^2=\left(\frac{q^2+|p|^2}{2q|p|}\right)^2\sinh^2|p|b=(1.028)^2(3.666)^2=14.2 .
\]

One barrier transmits \(T_1=1/15.2=0.066\); five transmit fully.

**All peaks in three bands.** Energies are in eV.

| Band | Range | Perfect transmission at |
|---|---|---|
| 1 | 0.373–0.527 | 0.384, 0.415, 0.460, 0.506 |
| 2 | 1.152–1.963 | 1.202, 1.336, 1.526, 1.757 |
| 3 | 2.119–3.801 | 2.358, 2.504, 2.692, 3.060, 3.457 |

The third band has five peaks. The extra one is the transparent barrier, \(pb=\pi\):

\[
E=V_0+\frac{\hbar^2\pi^2}{2mb^2}=1+0.0381\,\frac{\pi^2}{0.25}=2.504\ \text{eV}.
\]

It lies at \(ka=0.290\pi\), between \(j=1\) and \(j=2\). The numerical check finds the peaks from the interface conditions of the whole stack, without transfer matrices, and compares them with the Bloch energies.

**Away from the peaks.** At \(ka=\pi/2\) in band 1, \(T_5=0.081\); at the top edge of that band it is 0.0050. In the middle of the first gap, at 0.840 eV, \(x=-1.905\) and \(\kappa a=1.261\). One barrier transmits 0.267 there, more than at any of the resonances of band 1, yet five transmit \(1.3\times10^{-5}\) and ten \(4.3\times10^{-11}\). The ratio of the last two, \(3.4\times10^{-6}\), agrees with \(e^{-10\kappa a}\).

## Variation 1: a band partly below the leads

*Replace the barriers by wells with \(V_0=-0.2\) eV, keeping the lengths and \(N=5\). How many Bloch resonances remain in the lowest band?*

Below the minimum of \(V\) we have \(x>1\), so in the lowest band \(x\) falls from \(1\) to \(-1\). Resonances with \(E>0\) need \(\cos(j\pi/5)<x(E=0)\). As \(q\to0\), \(\sin qw\to qw\), and

\[
x(0)=\cos pb-\frac{pw}{2}\sin pb,\qquad p=\sqrt{0.2/0.0381}=2.291\ \text{nm}^{-1}.
\]

With \(pb=1.146\) this is \(0.413-0.573\times0.911=-0.109\). Since \(\cos(2\pi/5)=0.309\) and \(\cos(3\pi/5)=-0.309\), only \(j=3\) and \(j=4\) qualify. Diagonalization gives \(-0.091\), \(-0.046\), \(0.027\) and \(0.126\) eV for \(j=1,\dots,4\). At the two negative energies the leads carry no propagating wave, so two resonances remain.

## Variation 2: perfect transmission at a band edge

*With \(w=b=0.5\) nm, choose \(V_0=3\hbar^2\pi^2/(2mb^2)=4.512\) eV. What happens at \(E=4\hbar^2\pi^2/(2mb^2)=6.016\) eV?*

Here \(q^2=4\pi^2/b^2\) and \(p^2=(4-3)\pi^2/b^2\), so \(qw=2\pi\) and \(pb=\pi\). The well matrix is \(\mathbb 1\) and the barrier matrix is \(-\mathbb 1\), hence \(W=-\mathbb 1\), \(x=-1\) and \(\beta=0\). The edge formula gives \(T_N=1\) for every \(N\).

Every solution now changes sign across a cell, so there are two independent Bloch states at \(ka=\pi\) with the same energy. The diagonalization shows them to be the third and fourth levels: the gap between bands 3 and 4 has closed. This perfect transmission at their common edge is additional to the \(N-1\) Bloch resonances inside each of the two bands.

## Values computed for the example and the checks

```
hbar^2/(2m) = 0.038100 eV nm^2
barrier height 1.00 eV, width 0.50 nm, period 1.00 nm
number of cells N = 5
largest |T formula - T matching| on scan = 2.1e-14
band 1: 0.37330 to 0.52700 eV, perfect peaks found: 4
  j=1 ka/pi=0.2 Bloch E=0.38414 eV, peak E=0.38414 eV, T1=0.06579
  j=2 ka/pi=0.4 Bloch E=0.41513 eV, peak E=0.41513 eV, T1=0.07441
  j=3 ka/pi=0.6 Bloch E=0.46047 eV, peak E=0.46047 eV, T1=0.08818
  j=4 ka/pi=0.8 Bloch E=0.50617 eV, peak E=0.50617 eV, T1=0.10352
band 2: 1.15227 to 1.96290 eV, perfect peaks found: 4
  j=1 ka/pi=0.2 Bloch E=1.75737 eV, peak E=1.75737 eV, T1=0.89485
  j=2 ka/pi=0.4 Bloch E=1.52636 eV, peak E=1.52636 eV, T1=0.77753
  j=3 ka/pi=0.6 Bloch E=1.33571 eV, peak E=1.33571 eV, T1=0.64377
  j=4 ka/pi=0.8 Bloch E=1.20237 eV, peak E=1.20237 eV, T1=0.53828
band 3: 2.11864 to 3.80137 eV, perfect peaks found: 5
  j=1 ka/pi=0.2 Bloch E=2.35804 eV, peak E=2.35804 eV, T1=0.99811
  j=2 ka/pi=0.4 Bloch E=2.69212 eV, peak E=2.69212 eV, T1=0.99804
  j=3 ka/pi=0.6 Bloch E=3.06025 eV, peak E=3.06025 eV, T1=0.98979
  j=4 ka/pi=0.8 Bloch E=3.45679 eV, peak E=3.45679 eV, T1=0.98300
transparent barrier: E=2.50412 eV, peak E=2.50412 eV, ka/pi=0.2903
first resonance: q = 3.17529 1/nm, |p| = 4.02049 1/nm
  half-trace = 0.80902, cos(pi/N) = 0.80902
  |beta|^2 = 14.19905, T1 = 0.06579, T5 = 1.0000000
envelope contact ka/pi=0.3: E=0.39735 eV, T5=0.04653
envelope contact ka/pi=0.5: E=0.43662 eV, T5=0.08076
envelope contact ka/pi=0.7: E=0.48463 eV, T5=0.06506
top edge of band 1: E=0.52700 eV, T5=0.00497
middle of gap 1: E=0.83964 eV, half-trace=-1.90547, kappa*a=1.26057
  gap transmission, 1 cells: 2.6718e-01
  gap transmission, 5 cells: 1.2864e-05
  gap transmission, 10 cells: 4.3129e-11
attractive cells V0=-0.20 eV: band 1 from -0.10545 to 0.21098 eV
  Bloch energies at ka=j*pi/N: [-0.09063 -0.0463   0.02696  0.12619] eV
  perfect peaks left in band 1: 2
closed gap: V0=4.51236 eV, E=6.01648 eV, T5=1.0000000
smooth asymmetric cell, N=4: largest |1-T| at the 6 Bloch energies = 3.3e-12
  smallest one-cell transmission there = 0.52692
```
